# Counting the J values of a shell with fermions and bosons: verification in Python

```python
"""
Result under test: N fermions in a shell j (d = 2j+1 levels) have M-state
counts given by the coefficients of the Gaussian binomial [d choose N]_q,
and the same J content as N bosons of angular momentum l = j - (N-1)/2.

Symbols: k = m + (single-particle angular momentum) labels levels from 0;
M is the total projection and J the total angular momentum, in units of hbar.
Doubled angular momenta (two_j, two_l, two_J) are kept as integers.
A state is an ascending tuple of the occupied level labels k.
"""
from collections import Counter
from fractions import Fraction
from itertools import combinations, combinations_with_replacement
from math import comb
import numpy as np


def make_basis(two_l, number, fermions):
    choose = combinations if fermions else combinations_with_replacement
    return list(choose(range(two_l + 1), number))


def angular_matrices(two_l, number, fermions):
    """Build J_plus, M and J^2 from their action on occupation states."""
    basis = make_basis(two_l, number, fermions)
    index = {state: i for i, state in enumerate(basis)}
    raising = np.zeros((len(basis), len(basis)))
    for column, state in enumerate(basis):
        occupation = Counter(state)
        for k, n_k in occupation.items():
            if k == two_l or (fermions and occupation[k + 1] > 0):
                continue
            target = list(state)
            target[target.index(k)] = k + 1
            row = index[tuple(sorted(target))]
            # Moving a fermion to the adjacent level crosses no other one,
            # so the amplitude has no exchange sign.
            strength = (two_l - k) * (k + 1)
            strength *= n_k * (occupation[k + 1] + 1)
            raising[row, column] = np.sqrt(strength)
    m_total = np.array([sum(s) - number * two_l / 2 for s in basis])
    commutator = raising @ raising.T - raising.T @ raising
    assert np.allclose(commutator, 2 * np.diag(m_total), atol=1e-9)
    j_squared = raising.T @ raising + np.diag(m_total * (m_total + 1))
    return basis, m_total, j_squared


def content_by_diagonalization(j_squared):
    """Return {two_J: number of multiplets} from the spectrum of J^2."""
    eigenvalues = np.linalg.eigvalsh(j_squared)
    two_j_values = np.sqrt(np.maximum(1 + 4 * eigenvalues, 0)) - 1
    rounded = np.rint(two_j_values).astype(int)
    assert np.max(np.abs(two_j_values - rounded)) < 1e-7
    content = {}
    for two_total, states in Counter(rounded.tolist()).items():
        assert states % (two_total + 1) == 0
        content[two_total] = states // (two_total + 1)
    return content


def gaussian_coefficients(d, number):
    """Expand the product formula by exact integer polynomial division."""
    polynomial = [1]
    for i in range(1, number + 1):
        power = d - number + i
        product = polynomial + [0] * power
        for n, value in enumerate(polynomial):
            product[n + power] -= value
        quotient = product[:]
        for n in range(i, len(quotient)):
            quotient[n] += quotient[n - i]
        assert not any(quotient[len(quotient) - i:])
        polynomial = quotient[:len(quotient) - i]
    return polynomial


def content_from_coefficients(coefficients):
    """Subtract neighbouring M counts, starting at the largest M."""
    degree = len(coefficients) - 1
    content, previous = {}, 0
    for n in range(degree // 2 + 1):
        multiplicity = coefficients[n] - previous
        assert multiplicity >= 0
        if multiplicity:
            content[degree - 2 * n] = multiplicity
        previous = coefficients[n]
    return content


def show_content(content):
    return ", ".join(f"{Fraction(t, 2)} (x{content[t]})"
                     for t in sorted(content))


# All shells j = 1/2 ... 9/2 and all fillings, integer j included.
cases = 0
for two_j in range(1, 10):
    d = two_j + 1
    for number in range(1, d + 1):
        two_l = two_j - number + 1
        f_basis, f_m, f_j2 = angular_matrices(two_j, number, True)
        b_basis, b_m, b_j2 = angular_matrices(two_l, number, False)
        coefficients = gaussian_coefficients(d, number)
        j_max = number * (d - number) / 2
        for projections in (f_m, b_m):
            counts = Counter((projections + j_max).tolist())
            assert counts == Counter(dict(enumerate(coefficients)))
        assert sum(coefficients) == comb(d, number)

        mapped = [tuple(k - i for i, k in enumerate(s)) for s in f_basis]
        assert len(set(mapped)) == len(mapped)
        assert set(mapped) == set(b_basis)
        b_projection = dict(zip(b_basis, b_m))
        assert all(b_projection[s] == m for s, m in zip(mapped, f_m))

        f_content = content_by_diagonalization(f_j2)
        b_content = content_by_diagonalization(b_j2)
        assert f_content == b_content
        assert f_content == content_from_coefficients(coefficients)
        two_max = number * (d - number)
        assert max(f_content) == two_max and f_content[two_max] == 1
        if number < d:
            assert two_max - 2 not in f_content
            hole_j2 = angular_matrices(two_j, d - number, True)[2]
            dual_j2 = angular_matrices(number, two_l, False)[2]
            assert content_by_diagonalization(hole_j2) == f_content
            assert content_by_diagonalization(dual_j2) == f_content
        else:
            assert f_content == {0: 1}
        cases += 1

# Test both generating-function recursions using explicit state sums.
q = Fraction(2, 3)


def state_sum(levels, number, fermions):
    return sum(q ** sum(s) for s in make_basis(levels - 1, number, fermions))


for levels in range(1, 8):
    for number in range(1, levels + 1):
        a_now = state_sum(levels, number, True)
        a_before = state_sum(levels, number - 1, True)
        assert a_now * (1 - q**number) == a_before * (
            q**(number - 1) - q**levels)
        b_now = state_sum(levels, number, False)
        b_before = state_sum(levels, number - 1, False)
        assert b_now * (1 - q**number) == b_before * (
            1 - q**(levels + number - 1))

print("Angular momenta in units of hbar; counts are dimensionless")
print("Shell fillings tested, j = 1/2 to 9/2:", cases)
for two_j, number in ((7, 4), (7, 3)):
    d, two_l = two_j + 1, two_j - number + 1
    coefficients = gaussian_coefficients(d, number)
    content = content_by_diagonalization(
        angular_matrices(two_j, number, True)[2])
    print(f"Example: j = {Fraction(two_j, 2)}, N = {number}, levels d = {d}")
    print("  Boson angular momentum l:", Fraction(two_l, 2))
    print("  Boson levels:", two_l + 1)
    print("  Largest J:", Fraction(number * (d - number), 2))
    print("  Gaussian coefficients, q^0 upward:", coefficients)
    print("  Total number of states:", sum(coefficients))
    print("  J (multiplicity):", show_content(content))
    print("  Number of multiplets:", sum(content.values()))
    print("  Sum of multiplicity*(2J+1):",
          sum(n * (t + 1) for t, n in content.items()))

# Compare J^2 in the bases linked by the M-preserving relabelling.
f_basis, f_m, f_j2 = angular_matrices(7, 4, True)
b_basis, b_m, b_j2 = angular_matrices(4, 4, False)
f_indices = [i for i, m in enumerate(f_m) if m == 6]
b_indices = [b_basis.index(tuple(k - p for p, k in enumerate(f_basis[i])))
             for i in f_indices]
f_block = f_j2[np.ix_(f_indices, f_indices)]
b_block = b_j2[np.ix_(b_indices, b_indices)]
f_values, b_values = np.linalg.eigvalsh(f_block), np.linalg.eigvalsh(b_block)
assert np.allclose(f_values, b_values, atol=1e-10)
assert not np.allclose(np.diag(f_block), np.diag(b_block), atol=1e-6)
print("J^2 comparison for j = 7/2, N = 4, M = 6")
for i, b in zip(f_indices, b_indices):
    f_labels = [str(Fraction(2 * k - 7, 2)) for k in f_basis[i]]
    b_labels = [str(k - 2) for k in b_basis[b]]
    print("  Fermion m:", ", ".join(f_labels),
          "-> boson m:", ", ".join(b_labels))
print("  Fermion J^2 block (hbar^2):", np.round(f_block, 6).tolist())
print("  Boson J^2 block (hbar^2):", np.round(b_block, 6).tolist())
print("  Fermion J^2 eigenvalues (hbar^2):", np.round(f_values, 6).tolist())
print("  Boson J^2 eigenvalues (hbar^2):", np.round(b_values, 6).tolist())
print("OK")
```

Output:

```
Angular momenta in units of hbar; counts are dimensionless
Shell fillings tested, j = 1/2 to 9/2: 54
Example: j = 7/2, N = 4, levels d = 8
  Boson angular momentum l: 2
  Boson levels: 5
  Largest J: 8
  Gaussian coefficients, q^0 upward: [1, 1, 2, 3, 5, 5, 7, 7, 8, 7, 7, 5, 5, 3, 2, 1, 1]
  Total number of states: 70
  J (multiplicity): 0 (x1), 2 (x2), 4 (x2), 5 (x1), 6 (x1), 8 (x1)
  Number of multiplets: 8
  Sum of multiplicity*(2J+1): 70
Example: j = 7/2, N = 3, levels d = 8
  Boson angular momentum l: 5/2
  Boson levels: 6
  Largest J: 15/2
  Gaussian coefficients, q^0 upward: [1, 1, 2, 3, 4, 5, 6, 6, 6, 6, 5, 4, 3, 2, 1, 1]
  Total number of states: 56
  J (multiplicity): 3/2 (x1), 5/2 (x1), 7/2 (x1), 9/2 (x1), 11/2 (x1), 15/2 (x1)
  Number of multiplets: 6
  Sum of multiplicity*(2J+1): 56
J^2 comparison for j = 7/2, N = 4, M = 6
  Fermion m: -3/2, 3/2, 5/2, 7/2 -> boson m: 0, 2, 2, 2
  Fermion m: -1/2, 1/2, 5/2, 7/2 -> boson m: 1, 1, 2, 2
  Fermion J^2 block (hbar^2): [[57.0, 15.0], [15.0, 57.0]]
  Boson J^2 block (hbar^2): [[48.0, 12.0], [12.0, 66.0]]
  Fermion J^2 eigenvalues (hbar^2): [42.0, 72.0]
  Boson J^2 eigenvalues (hbar^2): [42.0, 72.0]
OK
```
